\section*{Apparent Magnetoresistance of Tunnel Junctions with Resistive Electrodes}

\section{The decision}

To extract the resistance-area product and the tunnel magnetoresistance (TMR) of a junction from a four-point measurement, one must decide whether the measured ratio $V/I$ may be used as the junction resistance. If it may, two readings, one per magnetic state, and the overlap area finish the calculation. If it may not, the electrode sheet resistances must enter as well. Separate voltage taps remove the series resistance of the contacts and outer leads from the reading. They do not remove the potential drops inside the electrodes underneath and above the barrier. The following junction has a true TMR of $+20\%$ and an apparent one of about $-175\%$.

\section{A counter-example worked in full}

\subsection{Geometry and equations}

Two strips of width $L$ cross at right angles and overlap in the square $0<x<L$, $0<y<L$. The bottom strip runs along $x$ and has sheet resistance $R_b$; the top strip runs along $y$ and has sheet resistance $R_t$. The barrier between them is uniform, with resistance-area product $RA$, so the true junction resistance is $R_J=RA/L^2$. Conduction is linear, and each magnetic state is uniform.

Current $I$ enters the bottom electrode at $x=0$ and leaves the top electrode at $y=0$. The positive voltage tap is on the bottom strip beyond $x=L$, the negative one on the top strip beyond $y=L$. Current is taken to cross the two driven edges uniformly, and no current crosses the other edges.

Let $V_b,V_t$ be the electrode potentials and $u=V_b-V_t$. The sheet currents per unit width are $\mathbf K_b=-\nabla V_b/R_b$ and $\mathbf K_t=-\nabla V_t/R_t$. The tunnel current density $u/RA$ leaves the bottom sheet and enters the top one:
\begin{equation}
\nabla\cdot\mathbf K_b=-\frac{u}{RA},\qquad
\nabla\cdot\mathbf K_t=+\frac{u}{RA}.
\label{cons}
\end{equation}
Therefore
\begin{equation}
\nabla^2V_b=\frac{R_b}{RA}\,u,\qquad
\nabla^2V_t=-\frac{R_t}{RA}\,u .
\end{equation}
Write $S=R_b+R_t$. Subtracting the equations gives one for $u$; in the combination $s=R_tV_b+R_bV_t$ the tunnel terms cancel:
\begin{equation}
\nabla^2u=\frac{u}{\lambda^2},\quad \lambda=\sqrt{RA/S},\qquad \nabla^2s=0 .
\end{equation}
The length $\lambda$ is the distance over which current transfers between the sheets.

At $x=0$ the bottom current is $K_{b,x}=I/L$, so $\partial_xV_b=-R_bI/L$ and $\partial_xV_t=0$. At $y=0$ the top current flows towards negative $y$, so $K_{t,y}=-I/L$, $\partial_yV_t=+R_tI/L$ and $\partial_yV_b=0$. Hence
\begin{align}
x=0:&\quad \partial_xu=-R_bI/L, & \partial_xs&=-R_bR_tI/L,\\
y=0:&\quad \partial_yu=-R_tI/L, & \partial_ys&=+R_bR_tI/L,
\end{align}
and the normal derivatives vanish at $x=L$ and $y=L$.

\subsection{Solution}

The edge data for $u$ are constant along each edge, so $u=f(x)+g(y)$. With $\eta=\lambda/L$ and $t=1/\eta$,
\begin{equation}
f=R_bI\eta\,\frac{\cosh[(L-x)/\lambda]}{\sinh t},\qquad
g=R_tI\eta\,\frac{\cosh[(L-y)/\lambda]}{\sinh t}.
\end{equation}
Each function obeys $f''=f/\lambda^2$ and has zero slope at the far edge. At the driven edge $f'(0)=-R_bI\eta/\lambda=-R_bI/L$, as required. The harmonic part is
\begin{equation}
s=\frac{R_bR_tI}{2L^2}\left[(L-x)^2-(L-y)^2\right]+\text{const},
\end{equation}
whose two second derivatives cancel and whose edge slopes are the required ones. The potentials follow from
\begin{equation}
V_b=\frac{s+R_bu}{S},\qquad V_t=\frac{s-R_tu}{S}.
\label{split}
\end{equation}
The constant in $s$ shifts both potentials equally and drops out of the voltage.

A tap placed at least two strip widths along a floating arm reads, to a good approximation, the average over the adjoining edge. Indeed, in such an arm the width-averaged potential has a slope proportional to the total current along the arm, which is zero, and variations across the width die out with distance from the overlap. A contact on the side of the arm close to the overlap can read a different value. The model takes this average in the square with closed far edges; an attached arm lets current loop through it and changes the average itself, as quantified in the last section. Denoting edge averages by brackets,
\begin{equation}
V=\frac{\langle s\rangle_{x=L}-\langle s\rangle_{y=L}
+R_b\langle u\rangle_{x=L}+R_t\langle u\rangle_{y=L}}{S}.
\end{equation}
The average of $(L-y)^2/(2L^2)$ is $1/6$, so the two $s$ terms are $-R_bR_tI/6$ and $+R_bR_tI/6$, and their difference is $-R_bR_tI/3$. The average of $f$ over $x$ is $R_bI\eta^2$, because the integral of the hyperbolic cosine is $\lambda\sinh t$; likewise the average of $g$ is $R_tI\eta^2$. Thus
\begin{align}
\langle u\rangle_{x=L}&=I\left(R_b\eta/\sinh t+R_t\eta^2\right),\\
\langle u\rangle_{y=L}&=I\left(R_b\eta^2+R_t\eta/\sinh t\right).
\end{align}
The apparent resistance $R_4=V/I$ is therefore
\begin{equation}
R_4=\frac{(R_b^2+R_t^2)\,\eta/\sinh t+2R_bR_t\eta^2-R_bR_t/3}{S},
\qquad \eta^2=\frac{R_J}{S}.
\label{r4}
\end{equation}

\subsection{Numbers}

Take cobalt electrodes of resistivity $20\ \mu\Omega\,$cm, 20 nm thick at the bottom and 10 nm at the top. Then $R_b=10\ \Omega$, $R_t=20\ \Omega$ and $S=30\ \Omega$. The side is $L=100\ \mu$m. In the parallel (P) state $RA=3.2\times10^4\ \Omega\,\mu\mathrm m^2$, so $R_J=3.20\ \Omega$; in the antiparallel (AP) state $R_J=3.84\ \Omega$. The true TMR, $(R_{AP}-R_P)/R_P$, is $20\%$. The sheet resistances are held fixed between the states.

For P, $\eta^2=0.1067$ and $\eta/\sinh t=0.0306$; for AP, $\eta^2=0.1280$ and $\eta/\sinh t=0.0439$. The three terms of (\ref{r4}) give
\begin{align}
R_{4,P}&=\frac{15.32+42.67-66.67}{30}\ \Omega=-0.289\ \Omega,\\
R_{4,AP}&=\frac{21.95+51.20-66.67}{30}\ \Omega=+0.216\ \Omega .
\end{align}
The apparent TMR, $(R_{4,AP}-R_{4,P})/R_{4,P}$, is $0.505/(-0.289)$, or about $-175\%$. The tunnel barrier has done nothing unusual: its resistance is positive in both states and rises by $20\%$.

\section{Where the missing voltage is}

Integrating the tunnel current density over the overlap gives $I$, so the area average of $u$ is $IR_J$. The taps do not read this average. They read $V_b$ at the far edge of the bottom sheet, and $V_t$ at the far edge of the top sheet. In the cases below, each resistive bottom sheet has its tap value below its mean, and each resistive top sheet has it above; a perfectly conducting sheet has no such difference. Hence $R_4$ equals $R_J$ minus two mean-to-tap drops per unit current. For $R_J=5.00\ \Omega$ these are $1.43\ \Omega$ in the bottom and $2.39\ \Omega$ in the top electrode, and $5.00-1.43-2.39=1.18\ \Omega$ is what the meter shows.

The drops do not need a nonuniform tunnel current. If the tunnel current density is the constant $I/L^2$, the width-averaged bottom potential has second derivative $R_bI/L^2$ and zero slope at $x=L$. It exceeds its tap value by $R_bI(L-x)^2/(2L^2)$, whose mean is $R_bI/6$. The top sheet contributes $R_tI/6$ in the same way. The leading error is thus $S/6=5.0\ \Omega$ in this example.

Nonuniformity enters at the next order. Using $t/\sinh t=1-t^2/6+7t^4/360-\dots$ in (\ref{r4}), with $\eta/\sinh t=\eta^2(t/\sinh t)$, gives
\begin{equation}
R_4=R_J-\frac S6+\frac{7(R_b^2+R_t^2)}{360R_J}+O(R_J^{-2}).
\end{equation}
At $R_J=100\ \Omega$ these terms give $95.097\ \Omega$, against $95.094\ \Omega$ from (\ref{r4}). For a low-resistance barrier between two resistive sheets, the tunnel current crowds along the two driven edges, and its density is highest at the corner they share. The ratio of tunnel current densities at $(0,0)$ and $(L,L)$ is $\cosh t$, which reaches 24 at $R_J=2\ \Omega$.

The opposite limit explains the negative sign. As $R_J\to0$ the sheets share one potential, $V_b=V_t=s/S$. The bottom tap then averages to $-R_bR_tI/(6S)$ and the top tap to $+R_bR_tI/(6S)$, so
\begin{equation}
R_4\to-\frac{R_bR_t}{3S}=-2.2\ \Omega .
\end{equation}
What remains is the in-plane voltage of two sheets in parallel. The positive tap adjoins the edge where current leaves, and the negative tap adjoins the edge where it enters.

If one sheet is a perfect conductor, say $R_t=0$, this term vanishes and $R_4=R_b\eta/\sinh t>0$. The reading can still be badly wrong: with a single resistive sheet of $20\ \Omega$ and $R_J=2\ \Omega$, it is $0.54\ \Omega$.

\section{The correct general statement}

In the model above, with $R_J>0$ and $S>0$:

\begin{enumerate}
\item $R_J-S/6<R_4<R_J$.
\item $R_4$ increases with $R_J$, with slope between 0 and 1.
\item $R_4/R_J$ increases with $R_J$.
\item $R_4$ can be negative if and only if both sheets are resistive. It then changes sign at a single value $R_0$ of $R_J$.
\end{enumerate}

\subsection{Proof}

Let $\phi(t)=t/\sinh t$. Dividing (\ref{r4}) by $R_J=S\eta^2$ gives
\begin{equation}
\frac{R_4}{R_J}=\frac{(R_b^2+R_t^2)\phi(t)+2R_bR_t-R_bR_tt^2/3}{S^2}.
\label{ratio}
\end{equation}
Since $\tanh t<t$, the derivative $\phi'=(\sinh t-t\cosh t)/\sinh^2t$ is negative. The ratio therefore falls as $t$ grows, that is, as $R_J$ falls, which proves item 3. Its limit at $t\to0$ is $(R_b+R_t)^2/S^2=1$, so $R_4<R_J$.

For the lower bound, the coefficient of $t^{2n+1}$ in $(1-t^2/6)\sinh t$ is
\begin{equation}
\frac{1}{(2n+1)!}\left[1-\frac{2n(2n+1)}6\right],
\end{equation}
which is 1 for $n=0$, zero for $n=1$ and negative for $n\ge2$. Hence $(1-t^2/6)\sinh t<t$, or $\phi>1-t^2/6$. Inserting this in (\ref{ratio}) gives $R_4/R_J>1-t^2/6$. Because $R_Jt^2=S$, item 1 follows.

For the slope, put $a=\eta^2=t^{-2}$ and $h=\eta/\sinh t=1/(t\sinh t)$. Then
\begin{equation}
\frac{dh}{da}=\frac{dh/dt}{da/dt}
=\frac{-(\sinh t+t\cosh t)/(t^2\sinh^2t)}{-2/t^3}
=\frac{t\sinh t+t^2\cosh t}{2\sinh^2t}>0 .
\end{equation}
The denominator is $\cosh2t-1$. Multiplied by $(2n)!$, the coefficients of $t^{2n}$ are $2n+2n(2n-1)=4n^2$ in the numerator and $4^n$ in the denominator. They agree for $n=1,2$. For $n\ge3$ the second is larger: it is 64 against 36 at $n=3$, and each further step multiplies it by 4 but $n^2$ by less than 4. Thus $0<dh/da<1$. From (\ref{r4}),
\begin{equation}
\frac{dR_4}{dR_J}=\frac{(R_b^2+R_t^2)\,dh/da+2R_bR_t}{S^2},
\end{equation}
which lies between 0 and 1. This is item 2.

If both sheets are resistive, $R_4$ rises continuously from the negative limit $-R_bR_t/(3S)$ to large positive values, so it has one zero. If one is not, $R_4$ is positive, as shown above. This proves item 4.

\subsection{Consequences for TMR}

Let the true TMR be $T>0$, with the same sheet resistances in both states. There are three regimes:

\begin{itemize}
\item If $R_P>R_0$, or if one sheet is perfect, both readings are positive. Item 3 gives $R_{4,AP}/R_{4,P}>R_{AP}/R_P$, so the apparent TMR exceeds $T$.
\item If $R_P<R_0<R_{AP}$, the readings have opposite signs and the apparent TMR is below $-100\%$.
\item If $R_{AP}<R_0$, both are negative with $R_{4,P}<R_{4,AP}<0$. Their ratio $R_{4,AP}/R_{4,P}$ lies between 0 and 1, and the apparent TMR lies between $-100\%$ and 0.
\end{itemize}

At $R_P=R_0$ the apparent TMR is undefined; at $R_{AP}=R_0$ it is $-100\%$. The third regime can be mistaken for inverse TMR, since its values are possible for a real junction whose resistance is lower in the AP state. The sign of the raw readings distinguishes the two.

When $R_P>S/6$, items 1 and 2 bound the inflation:
\begin{equation}
\frac{R_{4,AP}-R_{4,P}}{R_{4,P}}
<\frac{R_{AP}-R_P}{R_P-S/6}
=T\,\frac{R_P}{R_P-S/6}.
\end{equation}

The cobalt electrodes of the example, with $T=20\%$ and different barriers, pass through all three regimes. Resistances are in ohms.

\begin{center}
\begin{tabular}{rrrr}
$R_P$ & $R_{4,P}$ & $R_{4,AP}$ & apparent TMR\\
100 & 95.09 & 115.08 & 21.0\%\\
10 & 5.74 & 7.64 & 33.2\%\\
5 & 1.18 & 2.06 & 73.7\%\\
3.2 & $-0.29$ & 0.22 & $-175\%$\\
2 & $-1.15$ & $-0.88$ & $-24\%$
\end{tabular}
\end{center}

The sign changes at $R_0=3.57\ \Omega$. An independent finite-volume solution of the two coupled sheets agreed with (\ref{r4}) within $0.002\ \Omega$ for all ten readings.

\section{A negative reading and positive power}

The pair of terminals that reads the voltage is not the pair that delivers the power. At the driven edges the $s$ averages are $\pm R_bR_tI(1/2-1/6)$, and $f(0)=R_bI\eta\coth t$, with the corresponding expression for $g(0)$. The resistance between the driven edges is then
\begin{equation}
R_d=\frac{(R_b^2+R_t^2)\eta\coth t+2R_bR_t\eta^2+2R_bR_t/3}{S}>0 .
\end{equation}
With (\ref{cons}),
\begin{equation}
-\nabla\cdot(V_b\mathbf K_b+V_t\mathbf K_t)
=R_b|\mathbf K_b|^2+R_t|\mathbf K_t|^2+\frac{u^2}{RA}.
\end{equation}
Integrating over the square turns the left side into the power entering through the edges, $I^2R_d$, and the right side into the total Joule heat. At $R_J=2\ \Omega$, where $R_4=-1.15\ \Omega$, one finds $R_d=9.64\ \Omega$. A current of 0.1 mA dissipates 96 nW.

\section{Real junctions and the use of the result}

The example is in the regime of Co/alumina/Co cross junctions; the resistivity, thicknesses and TMR are rough typical values. Real strips break both edge assumptions: current redistributes across the width in the driven arms, and it loops out of and back into the overlap through the floating arms. In the counter-example the two pairs of arms shift the readings equally; either pair alone moves the apparent TMR to $-211\%$. Adding arms one side length long changes the two readings of the counter-example from $-0.29$ and $0.22\ \Omega$ to $-0.19$ and $0.30\ \Omega$. The signs survive, but the apparent TMR moves from $-175\%$ to $-262\%$, because its denominator is close to zero. Longer arms change this figure by less than half a percentage point. With arms, $R_0$ moves from $3.57$ to $3.45\ \Omega$ and the $R_J\to0$ limit from $-2.2$ to $-1.7\ \Omega$. The corner ratio $\cosh t$ no longer holds: at $R_J=2\ \Omega$ the tunnel current at the corner $(L,L)$ reverses sign. A rough $2\%$ rise of both sheet resistances, comparable in size to anisotropic magnetoresistance but taken equal in all directions, shifts $R_{4,P}$ by $-0.05\ \Omega$, against a tunnel signal of $0.51\ \Omega$. At 0.1 mA the largest local bias over the five barriers is 13 mV. If the tunnel conductance varies with the local bias $u$ as $1+(u/u_0)^2$, with a rough scale $u_0=0.5$ V, this changes it by less than $0.1\%$. Other forms of bias dependence are not included. Pinholes, magnetic domains and Hall voltages are not included.

By item 1, an error in $R_4$ below $1\%$ of $R_J$ is assured if $R_J\ge S/0.06$, here $500\ \Omega$, or $RA\ge5\times10^6\ \Omega\,\mu\mathrm m^2$ at this side length. The condition applies to a square overlap with a uniform barrier and uniform edge current. For fixed $RA$ and films, reducing $L$ helps, because $R_J$ grows as $1/L^2$ while $S$ stays the same.

Below that threshold, measure $R_b$ and $R_t$ separately and solve (\ref{r4}) for $R_J$ in each state; item 2 makes the solution unique. The result is only as good as the sheet resistances: a $5\%$ error in both moves the recovered TMR to between $18.9\%$ and $21.2\%$ at $R_P=3.2\ \Omega$, and to between $18.1\%$ and $22.4\%$ at $2\ \Omega$. With one resistive sheet the slope $dR_4/dR_J$ becomes small at low $R_J$, about $0.08$ for a $20\ \Omega$ sheet at $R_J=0.5\ \Omega$, which magnifies errors in the reading. The correction inherits the limits of the model. Applied to the readings calculated with arms, it returns a TMR of $19.9\%$ at $R_P=10\ \Omega$, $18.3\%$ at $3.2\ \Omega$ and $15.8\%$ at $2\ \Omega$, where the true value is $20\%$. For the lowest resistances the arms therefore belong in the calculation. The numerical output gives the remaining values.

\section*{Calculated quantities}
\begin{verbatim}
Side 100 um; Co resistivity 20 uOhm cm
Thickness bottom, top: 20, 10 nm
Sheet resistance bottom, top: 10.00, 20.00 Ohm
True TMR 20.0 %; current 0.10 mA
RA_P 1e+06 Ohm um2: true P, AP 100.000, 120.000 Ohm
  R4 P, AP 95.0942, 115.0789 Ohm; apparent TMR 21.0 %
  with arms P, AP 95.0946, 115.0792 Ohm; TMR 21.0 %
  TMR recovered from arm readings 20.00 %
RA_P 1e+05 Ohm um2: true P, AP 10.000, 12.000 Ohm
  R4 P, AP 5.7371, 7.6402 Ohm; apparent TMR 33.2 %
  with arms P, AP 5.7600, 7.6573 Ohm; TMR 32.9 %
  TMR recovered from arm readings 19.89 %
RA_P 5e+04 Ohm um2: true P, AP 5.000, 6.000 Ohm
  R4 P, AP 1.1837, 2.0561 Ohm; apparent TMR 73.7 %
  with arms P, AP 1.2452, 2.1044 Ohm; TMR 69.0 %
  TMR recovered from arm readings 19.38 %
RA_P 3.2e+04 Ohm um2: true P, AP 3.200, 3.840 Ohm
  R4 P, AP -0.2894, 0.2160 Ohm; apparent TMR -174.6 %
  with arms P, AP -0.1857, 0.3006 Ohm; TMR -261.9 %
  TMR recovered from arm readings 18.31 %
RA_P 2e+04 Ohm um2: true P, AP 2.000, 2.400 Ohm
  R4 P, AP -1.1543, -0.8806 Ohm; apparent TMR -23.7 %
  with arms P, AP -0.9927, -0.7428 Ohm; TMR -25.2 %
  TMR recovered from arm readings 15.81 %
True RJ at R4=0: ideal 3.5703, arms 3.4492 Ohm
First correction S/6 5.0000 Ohm; series at 100 Ohm gives 95.0972 Ohm
For R4 error below 1 %: RJ 500.0 Ohm, RA 5e+06 Ohm um2
At RJ 5.00 Ohm: drops/I bottom 1.4299, top 2.3863 Ohm
One resistive sheet 20 Ohm, RJ 2.00 Ohm: R4 0.5364 Ohm
Zero-barrier limit of R4 -2.2222 Ohm
Corner current-density ratio at RJ 2.00 Ohm: 24.05
Driven-edge resistance 9.6404 Ohm; heat 96.40 nW
AMR 2 % in both sheets changes R4 by -0.0549 Ohm
  tunnel signal in the same case 0.5053 Ohm
Barrier 1.2 nm, 2.0 eV; bias scale 0.5 V
Largest local bias 12.98 mV; barrier field 0.1082 MV/cm
Quadratic bias change of conductance 0.067 %
Thermal smearing at 300 K raises conductance by 2.11 %
Vertical electrode RA 0.0060 Ohm um2, fraction of smallest barrier RA 3.0e-07
\end{verbatim}
